WEAIRE'S SUM RULE AND THE ABOAV–WEAIRE LAW FOR A SILICA BILAYER RING MAP

1. The map and my conventions

I want to know how the size of a ring is tied to the sizes of the rings around it. My model silica bilayer consists of two identical sheets, one stacked directly on the other. Every silicon atom binds four oxygen atoms: three bridge to silicon atoms of the same sheet, and the fourth bridges to the silicon atom directly above or below.

Seen from above, both sheets give the same map. I draw a vertex at each silicon position and a bond for each in-sheet Si–O–Si bridge. Three bonds meet at every vertex, because the fourth bridge is vertical and projects onto a point. Bonds do not cross. The areas they enclose are the rings, and the size n of a ring is its number of sides, which is also the number of silicon atoms met on one walk around it.

First I take a periodic map. One repeat cell, with opposite edges identified, is a torus. It holds V vertices, E bonds and F rings. The network on it is connected and each ring is a simply connected patch.

I count neighbours by sides:
- Each bond has two faces, and each face is one side of the ring lying there.
- Two rings that share two bonds are neighbours twice.
- If the same ring lies on both faces of a bond, that bond gives it two sides, and the ring is its own neighbour across each.

Let c_n be the number of rings of size n and p_n = c_n/F their fraction. Angle brackets give every ring equal weight:

⟨f(n)⟩ = Σ_n p_n f(n).

The variance of the ring size is μ₂ = ⟨(n − ⟨n⟩)²⟩. Finally, m(n) is the mean size of the ring found across a side, averaged over all sides of all rings of size n. It is defined for the sizes that occur in the map.

2. The mean ring size is six

Each vertex has three bond ends and each bond has two ends, so

V = 2E/3.

Each bond supplies two ring sides, so the ring sizes add up to

Σ_i n_i = 2E,

where i runs over the F rings. Euler's theorem for a connected network with simply connected rings on a torus reads

V − E + F = 0.

I insert V and get −E/3 + F = 0, hence E = 3F. The sizes then add up to 6F, and

⟨n⟩ = 6.

3. The sum rule

For ring i, I go once around its sides, note the size of the ring across each side, and add these sizes. I call the total T_i. The rings of size n have n c_n sides altogether, so the definition of m(n) gives

n c_n m(n) = Σ T_i, summed over the rings i of size n.

I divide by F and sum over n:

⟨n m(n)⟩ = (1/F) Σ_i T_i, summed over all rings.

Now I count the same double sum from the other end and ask how often the size n_j of a given ring j is entered. It is entered once for each side of ring j, namely when the bond is viewed from its opposite face. Ring j has n_j sides, so its size is entered n_j times and contributes n_j × n_j. Therefore

Σ_i T_i = Σ_j n_j²,

and, after division by F,

⟨n m(n)⟩ = ⟨n²⟩.

This step used nothing about the arrangement of the rings. It rests on the fact that being a neighbour across a bond is mutual.

Expanding the variance gives

μ₂ = ⟨n²⟩ − 2⟨n⟩⟨n⟩ + ⟨n⟩² = ⟨n²⟩ − ⟨n⟩².

With ⟨n⟩ = 6 this becomes ⟨n²⟩ = 6² + μ₂, and I arrive at Weaire's sum rule:

⟨n m(n)⟩ = 6² + μ₂.

It holds for each periodic threefold map that meets the premises of section 1, whatever the correlations between its rings.

4. The same rule for an unbounded flat sheet

A sheet without periodicity needs a limit. I cut out a patch of F rings that together form a disc, bounded by a simple closed loop of B bonds. The loop also has B vertices. At B₂ of them the third bond points out of the patch, so that they keep two bonds inside it. All other vertices of the patch keep three.

Counting bond ends inside the patch gives

V = (2E + B₂)/3.

Euler's theorem for a disc, with the outer region left out of the count, is

V − E + F = 1.

I substitute V and solve for the number of bonds:

E = 3F − 3 + B₂.

An inner bond supplies two sides to rings of the patch and a boundary bond supplies one. Hence

Σ_i n_i = 2E − B = 6F − 6 + 2B₂ − B.

Since 0 ≤ B₂ ≤ B, the mean size in the patch tends to 6 when F grows without limit and B/F tends to zero.

For the neighbour totals I let T_i include the true sizes of rings just outside the patch. An inner bond between rings j and k adds n_j + n_k to Σ T_i, and it adds the same amount to Σ n_j², because n_j² is n_j entered once per side. A boundary bond adds the outer size to the first sum and the inner size to the second. So

Σ_i T_i = Σ_j n_j² + Σ_boundary (n_out − n_in).

If ring sizes are bounded by some n_max, the last sum is at most B n_max in magnitude. Divided by F, it vanishes in the same limit. When the variance in the patch also tends to a limit μ₂, the sum rule ⟨n m(n)⟩ = 6² + μ₂ follows for the unbounded sheet. From here on I return to the periodic cell.

5. What a linear law must look like

The sum rule fixes one average of n m(n), not the whole function. I now add a premise: for all sizes in the map, n m(n) lies on a straight line in n. I also take μ₂ > 0, so that at least two sizes occur and the slope is defined.

I name the slope 6 − a, which defines the parameter a, and call the intercept b:

n m(n) = (6 − a) n + b.

Averaging over the rings with ⟨n⟩ = 6 gives

⟨n m(n)⟩ = 6(6 − a) + b = 6² − 6a + b.

The sum rule says that this equals 6² + μ₂. Hence b = 6a + μ₂, and the line is

n m(n) = (6 − a) n + 6a + μ₂.

This is the Aboav–Weaire law. Linearity was assumed; the sum rule then removed one of the two free constants. Division by n gives

m(n) = 6 − a + (6a + μ₂)/n.

At n = 6 the terms in a cancel:

m(6) = 6 + μ₂/6.

If hexagons occur in a map that obeys the linear law, their mean neighbour size therefore reveals μ₂ but says nothing about a.

6. Uncorrelated rings

I call the rings uncorrelated when the size found across a side has the same probability distribution whatever the size of the ring on the near side. Let q_k be the probability of finding size k there. I must not set q_k equal to p_k without proof, since a side is being sampled rather than a ring.

Let N(n,k) be the number of ring sides with a ring of size n on the near face and one of size k on the far face. Reversing the view of each bond shows that

N(n,k) = N(k,n).

Rings of size n have n c_n sides, so the absence of correlation means

N(n,k) = n c_n q_k.

I sum over n. By the symmetry, the left side becomes the number of sides of all rings of size k, which is k c_k. On the right, Σ_n n c_n = 6F. Thus

k c_k = 6F q_k, or q_k = k p_k/6.

A ring with more sides is met in proportion to its number of sides. The mean size across a side is then

m = Σ_k k q_k = ⟨n²⟩/6 = 6 + μ₂/6,

the same for every n. I write M for this value. It exceeds 6 whenever μ₂ > 0.

A constant m makes n m(n) = M n, a straight line through the origin. Its slope must equal 6 − a:

6 − a = 6 + μ₂/6, so a = −μ₂/6.

The intercept agrees, since 6a + μ₂ = −μ₂ + μ₂ = 0. The choice a = 0 is a different case: it gives m(n) = 6 + μ₂/n, which still falls with n.

7. What the sign of 6a + μ₂ says

Subtracting M from the linear law gives

m(n) − M = (6a + μ₂)(1/n − 1/6).

For 6a + μ₂ > 0, rings smaller than hexagons have a mean neighbour size above M, and rings larger than hexagons have one below M. For 6a + μ₂ < 0 the roles are exchanged.

I can turn this into a covariance C between the sizes on the two faces of a bond. I give each of the 6F ring sides equal weight. A near ring of size n then has probability n p_n/6, and the mean near size is ⟨n²⟩/6 = M. The mean far size is also M, because N(n,k) is symmetric. Averaging over the far size first, I have

C = Σ_n (n p_n/6)(n − M)(m(n) − M).

Inserting the difference found above leaves the side average of (n − M)(1/n − 1/6). I take its parts in turn:
- The average of n × (1/n) is 1.
- The average of 1/n is Σ_n p_n/6 = 1/6, so the term −M/n gives −M/6.
- The average of −(n − M)/6 is zero.

The sum is 1 − M/6 = −μ₂/6². Therefore

C = −μ₂(6a + μ₂)/6².

Under the linear law with μ₂ > 0, a positive 6a + μ₂ means a negative covariance: a larger-than-average size on one face goes, on average, with a smaller size on the other. The covariance vanishes at a = −μ₂/6, in agreement with section 6.

8. Numerical illustration: a model silica bilayer

I take made-up readings for one periodic cell of the model bilayer. Rings of sizes 4, 5, 6, 7, 8 and 9 occur 4, 26, 46, 16, 6 and 2 times, which makes F = 100 rings. These counts give ⟨n⟩ = 6.00, as a periodic threefold map requires, and μ₂ = 1.00.

For correlations I use one more made-up reading. Going around all pentagons and adding the neighbour size across each side gives a total of 819. The pentagons have 130 sides, so

m(5) = 819 / 130 = 6.300.

I assume that this model map obeys the linear law. At n = 5 the law reads 5 m(5) = 5 × 6 + a + μ₂, and hence

a = 5(m(5) − 6) − μ₂ = 0.500.

The remaining mean neighbour sizes follow from m(n) = 6 − a + (6a + μ₂)/n. The last column is the neighbour-size total n c_n m(n) for all rings of that size.

n | c_n | m(n) | total
4 | 4 | 6.500 | 104
5 | 26 | 6.300 | 819
6 | 46 | 6.167 | 1702
7 | 16 | 6.071 | 680
8 | 6 | 6.000 | 288
9 | 2 | 5.944 | 107

The totals add up to 3700. Divided by F, this is ⟨n m(n)⟩ = 37.00, equal to 6² + μ₂.

Uncorrelated rings with the same counts would have m = 6.167 at every size and a = -0.167. In the model map the pentagons lie above that common value and the nine-membered rings below it. The covariance across a bond is C = -0.111. Its negative sign says that, in this model bilayer, large rings tend to border small ones.